# Double injection with infinitely fast recombination: annihilation plane and current: a program that tests the result

```python
"""Double injection with infinitely fast recombination.

Result under test: holes (mobility mu_p) injected at x=0 and electrons (mu_n)
injected at x=L annihilate at x0 = L*mu_p/(mu_p+mu_n), and the current is
J = (9/8)*eps*(mu_p+mu_n)*V^2/L^3, the sum of the two Mott-Gurney currents.
V is the electrostatic drop over the layer, eps its permittivity.
gamma is the recombination coefficient divided by the Langevin value
e*(mu_p+mu_n)/eps.  Scaled calculations use e = eps = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, fsolve
from scipy.special import beta, betainc


def march_zone(mobility, thickness, current=1.0):
    """Integrate Poisson's equation from an ohmic contact: end field, voltage."""
    sol = solve_ivp(lambda x, y: [current / (mobility * y[0]), y[0]],
                    (0.0, thickness), [1e-5, 0.0], method="LSODA",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def finite_recombination(gamma, mp, mn, share):
    """Direct integration of the drift equations at J = 1.

    Starts where holes carry the fraction 'share' of J and runs to both
    contacts; the running variable t obeys dx = E^2 dt.
    Returns J L^3/V^2 and the relative position of the starting point.
    """
    rate = gamma * (mp + mn) / (mp * mn)
    lengths, volts = [], []
    for sign, mobility in ((-1.0, mp), (1.0, mn)):
        def rhs(t, y):
            s, log_e2 = y[0], y[1]
            e2 = np.exp(log_e2)
            return [-sign * rate * s * (1 - s),
                    2 * sign * (s / mp - (1 - s) / mn), e2, e2**1.5]
        sol = solve_ivp(rhs, (0.0, 20 * mobility + 40 / rate),
                        [share, 0.0, 0.0, 0.0], method="LSODA",
                        rtol=1e-10, atol=1e-13)
        assert sol.success
        lengths.append(sol.y[2, -1])
        volts.append(sol.y[3, -1])
    length, volt = sum(lengths), sum(volts)
    return length**3 / volt**2, lengths[0] / length


def beta_coefficient(gamma, mp, mn):
    """Derived closed form of J L^3/(eps V^2) for finite recombination."""
    k = gamma * (mp + mn)
    a, b = mp / k, mn / k
    return mp * mn / k * beta(2*a, 2*b)**3 / beta(3*a, 3*b)**2


def diffusion_zone(peak, j_over_mu, contact_density):
    """Zone with diffusion, from the plane out to its contact (V_T = L = 1)."""
    def slope(d, field):
        return (field**2 - peak**2) / 2 + j_over_mu * d

    def at_contact(d, y):
        return contact_density - slope(d, y[0])
    at_contact.terminal = True
    sol = solve_ivp(lambda d, y: [-slope(d, y[0]), y[0]], (0.0, 20.0),
                    [peak, 0.0], method="LSODA", events=at_contact,
                    rtol=1e-8, atol=[1e-9 * peak, 1e-9 * peak])
    assert sol.status == 1
    return sol.t_events[0][0], sol.y_events[0][0][1]


def diffusion_diode(volt, contact_density, mp, mn):
    """Current over the sum law, and plane position, with diffusion included."""
    sum_law = 9 / 8 * (mp + mn) * volt**2

    def zones(z):
        peak, current = 1.5 * volt * np.exp(z[0]), sum_law * np.exp(z[1])
        return [diffusion_zone(peak, current / m, contact_density)
                for m in (mp, mn)]

    def mismatch(z):
        (d1, v1), (d2, v2) = zones(z)
        return [d1 + d2 - 1, (v1 + v2) / volt - 1]
    z = fsolve(mismatch, [0.0, 0.0], epsfcn=1e-8, xtol=1e-7)
    assert np.max(np.abs(mismatch(z))) < 1e-5
    return np.exp(z[1]), zones(z)[0][0]


# ---- example: round values in the regime of a polymer light-emitting diode
e, kB = const.e, const.k
L, eps_r, V, T = 100e-9, 3.0, 5.0, 300.0
mu_p, mu_n = 3e-10, 1e-10                      # m^2/Vs
eps = eps_r * const.epsilon_0
mu_sum = mu_p + mu_n
mp, mn = mu_p / mu_n, 1.0                      # scaled mobilities

# ---- test: marching from both contacts, plane found by matching the fields
plane_num = brentq(lambda y: march_zone(mp, y)[0] - march_zone(mn, 1 - y)[0],
                   0.05, 0.95, xtol=1e-11)
v_bipolar = march_zone(mp, plane_num)[1] + march_zone(mn, 1 - plane_num)[1]
single = [1 / march_zone(m, 1.0)[1]**2 for m in (mp, mn)]
assert abs(plane_num - mu_p / mu_sum) < 1e-6
for value, m in zip(single, (mp, mn)):
    assert abs(value / (9 / 8 * m) - 1) < 1e-6
sum_check = (1 / v_bipolar**2) / sum(single)
assert abs(sum_check - 1) < 1e-6

# ---- test: finite recombination, direct integration against closed form
sum_coeff = 9 / 8 * (mp + mn)
ratios = {}
for gamma in (1.0, 10.0, 100.0, 1000.0):
    coeff, place = finite_recombination(gamma, mp, mn, 0.5)
    ratios[gamma] = coeff / sum_coeff
    assert abs(coeff / beta_coefficient(gamma, mp, mn) - 1) < 1e-6
    a, b = mp / (gamma * (mp + mn)), mn / (gamma * (mp + mn))
    assert abs(place - (1 - betainc(2*a, 2*b, 0.5))) < 1e-6
assert ratios[1.0] > ratios[10.0] > ratios[100.0] > 1
assert abs(ratios[1000.0] - 1) < 1e-5
assert abs(place - mu_p / mu_sum) < 5e-3       # gamma = 1000
lead = np.pi**2 * mp * mn / (mp + mn)**2 / 100.0**2
# the next order in 1/gamma is a few per cent of the leading excess
assert abs((ratios[100.0] - 1) / lead - 1) < 0.06

edges = {}
for gamma in (1.0, 100.0):
    a, b = mp / (gamma * (mp + mn)), mn / (gamma * (mp + mn))
    edges[gamma] = [finite_recombination(gamma, mp, mn, s)[1]
                    for s in (0.9, 0.1)]
    for s, pos in zip((0.9, 0.1), edges[gamma]):
        assert abs(pos - (1 - betainc(2*a, 2*b, s))) < 1e-6

# ---- worked example
x0 = L * mu_p / mu_sum
J_p = 9 / 8 * eps * mu_p * V**2 / L**3
J_n = 9 / 8 * eps * mu_n * V**2 / L**3
J = 9 / 8 * eps * mu_sum * V**2 / L**3
E0 = np.sqrt(2 * J * L / (eps * mu_sum))
V_hole = quad(lambda x: np.sqrt(2 * J * x / (eps * mu_p)), 0, x0)[0]
V_elec = quad(lambda x: np.sqrt(2 * J * (L - x) / (eps * mu_n)), x0, L)[0]
assert abs((V_hole + V_elec) / V - 1) < 1e-7
p_plane, n_plane = J / (e * mu_p * E0), J / (e * mu_n * E0)
charge_p = quad(lambda x: J / (mu_p * np.sqrt(2*J*x/(eps*mu_p))), 0, x0)[0]
charge_n = quad(lambda d: J / (mu_n * np.sqrt(2*J*d/(eps*mu_n))), 0, L - x0)[0]
assert abs(charge_p / charge_n - 1) < 1e-6
assert abs(charge_p / (eps * E0) - 1) < 1e-6

# ---- neglected effect: diffusion, with annihilation still infinitely fast
VT = kB * T / e
N_contact = 1e25                               # m^-3, rough
N_scaled = N_contact * e * L**2 / (eps * VT)
diff_ratio, diff_plane = diffusion_diode(V / VT, N_scaled, mp, mn)
density_rule = N_scaled / (V / VT)**2
scan = {v: diffusion_diode(v, density_rule * v**2, mp, mn)[0]
        for v in (2e3, 2e4)}
assert abs(diff_ratio - 1) > abs(scan[2e3] - 1) > abs(scan[2e4] - 1)
assert abs(scan[2e4] - 1) < 0.04
fall = (scan[2e3] - 1) / (scan[2e4] - 1)
assert 4.0 < fall < 6.0                        # 10^(2/3) = 4.6 plus logarithms

# ---- neglected effect: mobility growing as exp(b*sqrt(E)), same b for both
b_field = 3e-4                                 # (m/V)^(1/2), rough


def field_mobility_ratio(g):
    """Current over sum law; mobilities pinned at the mean field V/L."""
    def moment(power, top):
        return quad(lambda f: f**power * np.exp(g * (np.sqrt(f) - 1)), 0, top)[0]
    top = brentq(lambda t: moment(2, t) / moment(1, t) - 1, 1.01, 3.0)
    return moment(1, top) / (9 / 8), top


flat_ratio, flat_peak = field_mobility_ratio(0.0)
assert abs(flat_ratio - 1) < 1e-8 and abs(flat_peak * V / L / E0 - 1) < 1e-8
g_field = b_field * np.sqrt(V / L)
pf_ratio, pf_peak = field_mobility_ratio(g_field)

# ---- neglected effects: traps, breakdown, heating (rough typical inputs)
N_trap, E_break, V_bi = 1e23, 3e8, 2.0         # m^-3, V/m, V
glass, kappa = 0.7e-3, 1.0                     # m, W/(m K)
trap_share = e * N_trap * (L - x0) / (eps * E0)
power = J * (V + V_bi)
heating = power * glass / kappa


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("layer thickness L", L * 1e9, "nm")
show("relative permittivity", eps_r)
show("hole mobility", mu_p * 1e4, "cm2/Vs")
show("electron mobility", mu_n * 1e4, "cm2/Vs")
show("voltage drop over layer V", V, "V")
show("temperature", T, "K")
show("annihilation plane from anode x0", x0 * 1e9, "nm")
show("x0/L by field matching", plane_num, "", 7)
show("hole-only current J_p", J_p / 10, "mA/cm2")
show("electron-only current J_n", J_n / 10, "mA/cm2")
show("bipolar current J", J / 10, "mA/cm2")
show("bipolar current J (SI)", J, "A/m2")
show("marched J / sum of marched single currents", sum_check, "", 8)
show("peak field E0", E0 / 1e8, "MV/cm")
show("voltage over hole zone", V_hole, "V")
show("voltage over electron zone", V_elec, "V")
show("hole density at plane", p_plane * 1e-6, "cm^-3")
show("electron density at plane", n_plane * 1e-6, "cm^-3")
show("charge per area in each zone", charge_p * 100, "uC/cm2")
show("Langevin coefficient k_L", e * mu_sum / eps * 1e6, "cm3/s")
for gamma, ratio in ratios.items():
    show(f"J / sum law at k = {gamma:g} k_L", ratio, "", 7)
for gamma, (left, right) in edges.items():
    show(f"hole share 90% at, k = {gamma:g} k_L", left * L * 1e9, "nm")
    show(f"hole share 10% at, k = {gamma:g} k_L", right * L * 1e9, "nm")
show("thermal voltage", VT * 1e3, "mV")
show("V / thermal voltage", V / VT)
show("contact density (rough)", N_contact * 1e-6, "cm^-3")
show("J / sum law with diffusion, example", diff_ratio)
show("plane with diffusion, example", diff_plane * L * 1e9, "nm")
for v, ratio in scan.items():
    show(f"J / sum law with diffusion, V/V_T = {v:g}", ratio, "", 5)
show("field coefficient of mobility (rough)", b_field * 10, "(cm/V)^0.5")
show("mobility at V/L over zero-field mobility", np.exp(g_field), "", 3)
show("J / sum law, mobilities pinned at V/L", pf_ratio, "", 3)
show("peak field with that mobility", pf_peak * V / L / 1e8, "MV/cm", 3)
show("electron trap density (rough)", N_trap * 1e-6, "cm^-3")
show("filled traps / trap-free electron-zone charge", trap_share, "", 2)
show("breakdown field (rough)", E_break / 1e8, "MV/cm", 2)
show("peak field / breakdown field", E0 / E_break, "", 2)
show("built-in voltage (rough)", V_bi, "V", 2)
show("dissipated power", power / 1e4, "W/cm2", 2)
show("glass thickness for heat flow (rough)", glass * 1e3, "mm", 2)
show("glass thermal conductivity (rough)", kappa, "W/(m K)", 2)
show("temperature drop across glass", heating, "K", 2)
print("checks complete")
```

Output:

```
layer thickness L: 100 nm
relative permittivity: 3
hole mobility: 3e-06 cm2/Vs
electron mobility: 1e-06 cm2/Vs
voltage drop over layer V: 5 V
temperature: 300 K
annihilation plane from anode x0: 75 nm
x0/L by field matching: 0.75
hole-only current J_p: 22.41 mA/cm2
electron-only current J_n: 7.471 mA/cm2
bipolar current J: 29.88 mA/cm2
bipolar current J (SI): 298.8 A/m2
marched J / sum of marched single currents: 1
peak field E0: 0.75 MV/cm
voltage over hole zone: 3.75 V
voltage over electron zone: 1.25 V
hole density at plane: 8.29e+16 cm^-3
electron density at plane: 2.487e+17 cm^-3
charge per area in each zone: 0.1992 uC/cm2
Langevin coefficient k_L: 2.413e-12 cm3/s
J / sum law at k = 1 k_L: 1.340413
J / sum law at k = 10 k_L: 1.013452
J / sum law at k = 100 k_L: 1.000179
J / sum law at k = 1000 k_L: 1.000002
hole share 90% at, k = 1 k_L: 39.58 nm
hole share 10% at, k = 1 k_L: 98.62 nm
hole share 90% at, k = 100 k_L: 74.19 nm
hole share 10% at, k = 100 k_L: 75.81 nm
thermal voltage: 25.85 mV
V / thermal voltage: 193.4
contact density (rough): 1e+19 cm^-3
J / sum law with diffusion, example: 1.333
plane with diffusion, example: 73.61 nm
J / sum law with diffusion, V/V_T = 2000: 1.0781
J / sum law with diffusion, V/V_T = 20000: 1.0174
field coefficient of mobility (rough): 0.003 (cm/V)^0.5
mobility at V/L over zero-field mobility: 8.34
J / sum law, mobilities pinned at V/L: 0.735
peak field with that mobility: 0.671 MV/cm
electron trap density (rough): 1e+17 cm^-3
filled traps / trap-free electron-zone charge: 0.2
breakdown field (rough): 3 MV/cm
peak field / breakdown field: 0.25
built-in voltage (rough): 2 V
dissipated power: 0.21 W/cm2
glass thickness for heat flow (rough): 0.7 mm
glass thermal conductivity (rough): 1 W/(m K)
temperature drop across glass: 1.5 K
checks complete
```
